Boundary elements for a charged dielectric trench with sharp mask edges

**What scaling fixes**

Two long insulating mask lines of height H stand on a grounded conducting floor, y = 0, and form a trench. Their relative permittivity is ε, with vacuum outside. A free surface charge σ_f of scale σ0 is prescribed. The problem is two-dimensional and linear, with no applied field, so the potential must have the form

φ(x,y) = (σ0H/ε0) F(x/H, y/H; shape, ε).

Close to a mask edge even H drops out, because a perfect wedge has no length. Stretching a charge-free solution there gives another solution, so the natural modes are powers of the distance r from the edge:

φ = r^λ f(θ), f″ + λ²f = 0.

The second equation is Laplace's equation. The exponent can depend only on ε and the wedge angle.

For a 90° edge, measure θ from the bisector inside the insulator, so that the faces lie at θ = ±π/4. An even mode is P cos(λθ) inside and Q cos[λ(π−θ)] outside. Put q = λπ/4. Continuity of φ and of the normal displacement at a face gives

P cos q = Q cos 3q,
−εP sin q = Q sin 3q.

For 0 < λ < 2, cos q is nonzero. Then cos 3q is nonzero too, since otherwise P and Q would both vanish. Division gives tan 3q = −ε tan q. With t = tan q and tan 3q = (3t−t³)/(1−3t²), cancelling t leaves

3 − t² = −ε + 3εt²,
t² = (3+ε)/(1+3ε),
λ = (4/π) arctan √[(3+ε)/(1+3ε)].

An odd mode has sines in place of cosines:

P sin q = Q sin 3q,
εP cos q = −Q cos 3q.

Hence tan 3q = −(1/ε) tan q. This is the even condition with ε replaced by 1/ε, so t is inverted. Since arctan(1/t) = π/2 − arctan t, the odd exponent is 2−λ.

For ε = 1, λ = 1 and the edge disappears electrically. For ε → ∞, λ → 2/3. For ε = 3.9, t² = 6.9/12.7 = 0.543 and λ = 0.809. The even field therefore diverges as r^(−0.191), while the odd field vanishes as r^0.191.

Finite free charge at the edge adds a solution of the form r f(θ), with a bounded field. Its four constants are fixed by four interface conditions, which are solvable because λ = 1 is not a mode when ε > 1.

**The equation for the surface charge**

Let n point out of the insulator. A thin pillbox gives

D_n,out − D_n,in = σ_f.

The normal displacement is thus continuous only where σ_f = 0. The normal electric field jumps by s/ε0, where s is the total charge density, free plus bound. Writing the potential as a layer of s with its negative mirror image satisfies φ = 0 on the floor:

φ(r) = (1/2πε0) ∫ s(r′) ln(|r−r′*|/|r−r′|) dl′,

where r′* is the reflection of r′ in y = 0. At a smooth surface point the local sheet contributes opposite fields on its two sides, so

E_out = Ē_n + s/(2ε0),
E_in = Ē_n − s/(2ε0).

Insert these in ε0E_out − εε0E_in = σ_f and collect terms:

(1+ε)s/2 + (1−ε)ε0Ē_n = σ_f.

For ε = 1 this gives s = σ_f. On an isolated flat face Ē_n = 0 and s = 2σ_f/(1+ε).

A solution s gives a potential with the right sources, jumps and floor value. Two such potentials cannot differ: their difference u would satisfy ∫ε|∇u|² dA = 0, since the boundary terms vanish at the floor and at infinity. Conversely, the true potential supplies s through its field jump, so the equation is equivalent to the original problem.

**The naive scheme**

Traverse each mask up its left wall, across its top and down its right wall. Divide the path into straight elements of constant s, from complex point a to b, with length ℓ and unit direction u. The outward normal is n = iu.

A line charge q_l at z′ produces E_x − iE_y = q_l/[2πε0(z−z′)]. With z′ = a+vu, where v runs from 0 to ℓ, and ζ = z−a−vu, dv = −dζ/u, so

E_x − iE_y = (s/2πε0u) ln[(z−a)/(z−b)].

The principal logarithm jumps across the element. At its midpoint the two values are ±iπ, with zero mean, so the element adds nothing to its own Ē_n. The mirror element has conjugated a, b and u, and density −s.

The potential follows from the local coordinate w = (z−a)/u:

J = ∫ ln|w−v| dv = Re[w ln w − (w−ℓ)ln(w−ℓ)] − ℓ.

An element and its mirror give φ = s(J_mirror−J)/(2πε0). Let K_ij be the complex field ε0(E_x−iE_y) at midpoint i for unit density on element j, mirror included. Enforcing the equation at midpoints gives

Σ_j {[(1+ε)/2]δ_ij + (1−ε)Re(K_ij n_i)} s_j = σ_f(z_i).

The naive choice is a uniform mesh of size h. Take masks 300 nm high and 200 nm wide, a 100 nm opening and ε = 3.9. Source A puts

σ_f = −σ0(y/H)², σ0 = 0.1 µC/cm²,

on the two inner walls. This chosen profile represents electron shading; it is not a self-consistent charging solution.

For h = 5, 2.5 and 1.25 nm, the potential at the trench centre is −1.9577, −1.9619 and −1.9644 V. The finest graded mesh described below gives −1.9674 V. Relative to that value, each halving reduces the difference by about 1.8, whereas a second-order method would reduce it by 4.

**Where the missing accuracy goes**

The flux of D out of a closed curve must equal the free charge inside. Collocation replaces the average of Ē_n over an element by its midpoint value, and at the edge this replacement does not improve with refinement.

Consider unit density on the first element of one face. At distance x from the edge on the other face, 2πε0 times the normal field is

∫₀ʰ p dp/(x²+p²) = ½ ln(1+h²/x²).

Its average over 0 < x < h is ½(ln 2 + π/2) = 1.132. Its midpoint value is ½ ln 5 = 0.805. The difference, 0.327, is independent of h.

Other elements close to the edge repeat the same scaled problem. The missed flux is therefore proportional to s₁h, where s₁ is the density in the first element. Since s₁ ~ h^(λ−1), the edge acquires a spurious charge of order h^λ. The odd part cancels between the two faces when their meshes match. This charge acts at a distance as a line charge, so the potential inherits the order h^λ.

To isolate the effect, source B places a free charge σ0 sin²[π(x−50 nm)/(200 nm)] on top of the right mask, with x = 0 at the trench centre. The inner edge of the left mask then carries no free charge. The flux of D through a circle of radius 20 nm around it should vanish. On the three uniform meshes its magnitude is 0.1067, 0.0618 and 0.0355 pC/m. The last two give an order log₂(0.0618/0.0355) = 0.80, against the predicted 0.81.

**Grading the elements**

Let each half-side of length L have nodes at

r_k = L(k/m)^g, k = 0,…,m.

The first element has size Lm^(−g), so its edge defect is of order m^(−gλ). Farther out, element k has relative size h_k/r_k ≈ g/k and charge proportional to k^(gλ−1)m^(−gλ). A relative midpoint error of order (g/k)² gives the sum

m^(−gλ) Σ k^(gλ−3).

If gλ > 2, the sum grows as m^(gλ−2) and the total is of order m^(−2). Thus g > 2/λ restores second order. For ε = 3.9 this requires g > 2.47, and g = 3 suffices. In the limit ε → ∞ the threshold rises to 3, so cubic grading becomes marginal.

With g = 3 and 48, 96 and 192 elements per side, the centre potential is −1.9652, −1.9669 and −1.9674 V. Successive changes give an observed order of 1.91. The last change is 0.45 mV; if second order continues, about one third of it, 0.15 mV, remains.

The edge defect for source B falls to 0.00090 pC/m with 1152 unknowns, about 40 times below that of the 1280-unknown uniform mesh. The even part of the computed density has slope −0.1908 between 0.1 and 1 nm, against λ−1 = −0.1913. The odd part has slope 0.188 between 1 and 10 nm, against 0.191.

**Checking the displacement jump**

At midpoints the jump condition was imposed, so agreement there says nothing. Quarter-points of the elements are informative. On the trench wall, more than 20 nm below the edge, the largest error for source A falls from 7.0×10⁻⁴ to 3.5×10⁻⁴ µC/cm² when the elements per side double from 96 to 192. The latter is 0.35% of σ0. This first-order error is expected, since a constant s cannot follow a varying σ_f within an element.

In the first element beside the uncharged edge used above, the error for source B instead grows from 0.0100 to 0.0149 µC/cm². Cubic grading made that element 8 times smaller, and 8^(1−λ) = 1.49 accounts for the growth. A pointwise criterion at the edge would thus reject an improving solution.

The flux around the edge is the useful quantity. For source A, a 20 nm circle around the inner edge of the right mask encloses

−σ0(300³−280³)/(3×300²) nm = −1.8696 µC/cm²·nm = −18.696 pC/m.

The computed flux of D is −18.692 pC/m. For a circle of the same radius centred halfway up the wall, flux and charge are −10.061 and −10.059 pC/m.

**Reciprocity that can fail**

Since div D_A = ρ_A, integration by parts gives

∫σ_A φ_B dl = ∫ε0ε ∇φ_A·∇φ_B dA = ∫σ_B φ_A dl.

The floor term vanishes because φ = 0 there. At large r, φ ~ 1/r and D ~ 1/r², so the far arc contributes nothing. Around an edge φ tends to a constant, generally not zero, and D grows no faster than r^(λ−1). The boundary term there is therefore at most of order r·r^(λ−1) = r^λ and also vanishes.

Replacing σ by s destroys the diagnostic value. Then both sides are the double integral of s_A G s_B with a symmetric Green function G, equal for any densities, right or wrong.

The correct solution gives −211.110 and −211.100 pJ/m for the two free-charge integrals, a relative gap of 4.8×10⁻⁵. If the images are deliberately omitted from the equation for s but kept in the potential, the free-charge gap rises to 8.5%, while the total-charge gap is only 5.9×10⁻⁶.

Free-charge reciprocity has its own blind spot: it holds for any scalar ε, so it cannot reveal a wrong permittivity. A finite-volume solution of div(ε∇φ) = −ρ_f/ε0 on a 2.5 nm grid addresses this. It gives −1.9675 V at the trench centre and −1.4101 V at the centre of a mask, against −1.9674 and −1.4100 V from boundary elements. Its outer boundary values came from the boundary elements, so the comparison tests the interior solution, not the far field.

**The foot of the wall**

The lower end of the wall needs separate care. If s tends to s₀ ≠ 0 at the floor, the wall and its negative image produce, at distance x along the floor,

E_y ≈ −(s₀/πε0) ∫₀ᴸ y dy/(x²+y²) = −(s₀/2πε0) ln(1+L²/x²),

where L is a length over which s stays near s₀. This diverges logarithmically. At the foot Ē_n is tangential to the conductor and vanishes, so s₀ = 2σ_f(0)/(1+ε). The chosen profile has σ_f(0) = 0 and avoids the divergence.

**Reading the example**

The potential scale is σ0H/ε0 = (10⁻³ C/m²)(3×10⁻⁷ m)/(8.854×10⁻¹² F/m) = 33.9 V. The centre value of −1.97 V therefore corresponds to F = −0.058. At the centre of the mouth the potential is −2.91 V: an electron arriving from zero potential gives up 2.9 eV to reach that point. At fixed geometry, ε and profile shape, these values are proportional to σ0.

Along the edge bisector, the vacuum field falls from 0.388 MV/cm at 1 nm to 0.163 MV/cm at 10 nm; in the mask it falls from 0.214 to 0.188 MV/cm. A pure even mode would give a ratio of 1.55 in both media, instead of 2.4 and 1.1. Source A charges the wall up to the edge, so bounded fields add vectorially to the singular one, and the exponent cannot be read from these two distances.

The dimensions and permittivity are roughly those of an oxide hard mask on conducting n-type GaN in plasma etching. The floor is not a perfect metal. With electron density 10¹⁸ cm⁻³, permittivity 9 and 350 K, a nondegenerate depletion estimate at the largest floor charge, 0.042 µC/cm², gives 23 mV of band bending, about 1% of the centre potential. The density is 0.35 of the effective density of states; Fermi–Dirac statistics raise the value to 24 mV. The estimate assumes flat bands before the mask is charged. If the etched surface is already depleted by 0.5 to 1 V, the depletion layer is 22 to 32 nm wide, and unless surface states screen it the centre potential shifts by 0.07 to 0.10 V, some 4 to 5%. A uniform sheath field of 0.001 MV/cm drops 30 mV over 300 nm in free space; at the trench centre it adds less, because that point lies at half the height and the dielectric masks weaken the field between them. Plasma space charge at 10¹¹ cm⁻³, summed over a column of length H, is per unit area about 5×10⁻⁶ of σ0. The mask field 1 nm inside the wall reaches 0.225 MV/cm, some 2% of a rough 10 MV/cm breakdown field, and a rough triangular-barrier tunnelling exponent at that field, for a 3 eV barrier and an effective mass of 0.4 electron masses, is about 1000. Such a triangle is about 130 nm wide, and the field along the wall is below this peak value over most of that length, so for tunnelling down the wall the exponent is a low estimate. At 1 mA/cm², supplying σ0 takes 0.1 ms; bulk leakage competes if the mask resistivity falls below about 3×10⁸ ohm cm.

The smooth-charge assumption fails most strongly near the surface. At σ0 there is one electron per square of side 12.7 nm, and a single electron on a flat face produces about 5.9 MV/cm at 1 nm, 15 times the smooth vacuum field found 1 nm from the edge. The breakdown and tunnelling estimates do not cover such local fields. Fine elements resolve the ideal mathematical edge, not the field in one real trench. Edge rounding, finite line length, neighbouring lines and self-consistent charging are also left out, and their effects are not sized here. The full set of values is in the numerical output.

Numbers as computed

```
mask height, width, opening: 300, 200, 100 nm
mask permittivity 3.9; sigma0 = 0.1 uC/cm2
edge exponent lambda = 0.8087; odd mode 2-lambda = 1.1913
even density slope: computed -0.1908, formula -0.1913
odd density slope: computed 0.1882, formula 0.1913
graded, 48 per side, 288 unknowns: centre -1.96521 V
graded, 96 per side, 576 unknowns: centre -1.96692 V
graded, 192 per side, 1152 unknowns: centre -1.96737 V
graded observed order 1.91; last change 4.54e-04 V
uniform h=5.0 nm, 320 unknowns: centre -1.95770 V, edge defect B 1.067e-01 pC/m
uniform h=2.5 nm, 640 unknowns: centre -1.96194 V, edge defect B 6.175e-02 pC/m
uniform h=1.25 nm, 1280 unknowns: centre -1.96435 V, edge defect B 3.546e-02 pC/m
uniform edge-defect order 0.800 (last two meshes)
graded edge defect B, finest mesh: 8.977e-04 pC/m
circle radius for D flux: 20 nm
edge D flux A -18.6917, free charge -18.6963 pC/m
wall D flux A -10.0605, free charge -10.0593 pC/m
max wall jump error A, 96 and 192 per side: 7.03e-04, 3.53e-04 uC/cm2
first-element jump error B, 96 and 192 per side: 1.00e-02, 1.49e-02 uC/cm2
reciprocity AB -211.1097, BA -211.0996 pJ/m; gap 4.81e-05
faulty solver: free-charge gap 8.49e-02, total-charge gap 5.87e-06
trench centre: BEM -1.9674 V, finite volume -1.9675 V
mask centre: BEM -1.4100 V, finite volume -1.4101 V
finite-volume grid step 2.5 nm
centre of trench mouth: -2.9081 V
field 1 nm from edge: vacuum 0.388, mask 0.214 MV/cm
field 10 nm from edge: vacuum 0.163, mask 0.188 MV/cm
max field 1 nm from wall: vacuum 0.336, mask 0.225 MV/cm
largest induced floor charge: 0.0423 uC/cm2
GaN inputs: n=1e+18 cm^-3, eps=9.0, m*=0.2, T=350 K
GaN band bending 23.2 mV; n/Nc = 0.35
mean electron spacing at sigma0: 12.7 nm
field 1 nm from one surface electron: 5.88 MV/cm
mask field / rough breakdown 10 MV/cm: 0.022
tunnel inputs: barrier 3.0 eV, mass 0.4; exponent 1000
plasma density 1e+11 cm^-3: space/wall charge 4.8e-06
sheath 100 V over 1 mm: 1.0e-03 MV/cm
ion current 1 mA/cm2: charging time 0.10 ms
leakage competes below resistivity 2.9e+08 ohm cm
```
